# Landau coefficients of a ferroelectric film at fixed in-plane strain: a program that tests the result

```python
"""
Result under test: a coherent film with fixed in-plane strain m and a free
top surface has the Landau energy a* P^2/2 + b* P^4/4 + c P^6/6 + constant,
    a* = a - 2 r.m,   r = q_in - B D^-1 q_out,
    b* = b - 2 q_out.D^-1 q_out,
independent of film thickness.
Original energy density:
    a P^2/2 + b P^4/4 + c P^6/6 + strain.C.strain/2 - P^2 q.strain
P: polarization; C: stiffness; q: coupling of strain to P^2.
Voigt order 1..6 with engineering shears. In-plane: 1,2,6; free: 3,4,5.
B and D are the mixed and out-of-plane blocks of C.
Units: energy density and stiffness GPa, P in C/m^2, field GV/m.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar

IN = [0, 1, 5]
OUT = [2, 3, 4]


def energy_density(strain, p2, C, q, landau):
    a, b, c = landau
    return (a*p2/2 + b*p2**2/4 + c*p2**3/6
            + strain @ C @ strain/2 - p2*(q @ strain))


def join(m, e):
    strain = np.zeros(6)
    strain[IN] = m
    strain[OUT] = e
    return strain


def minimise_quadratic(energy, n):
    """Minimum of a quadratic function, using only its values."""
    unit = np.eye(n)
    f0 = energy(np.zeros(n))
    plus = np.array([energy(u) for u in unit])
    minus = np.array([energy(-u) for u in unit])
    hessian = np.array([[energy(unit[i] + unit[j]) - plus[i] - plus[j] + f0
                         for j in range(n)] for i in range(n)])
    assert np.linalg.eigvalsh(hessian).min() > 0
    best = -np.linalg.solve(hessian, (plus - minus)/2)
    return energy(best), best


def read_landau(minimum_energy):
    """Read coefficients from minimum energies at five values of P^2."""
    x = np.arange(5.0)
    values = np.array([minimum_energy(p2) for p2 in x])
    k = np.linalg.solve(np.vander(x, increasing=True), values)
    assert abs(k[4]) < 1e-7  # no P^8 term is generated
    return np.array([2*k[1], 4*k[2], 6*k[3]])


def film_minimum(p2, m, C, q, landau):
    return minimise_quadratic(
        lambda e: energy_density(join(m, e), p2, C, q, landau), 3)


def film_formula(m, C, q, landau):
    B = C[np.ix_(IN, OUT)]
    D = C[np.ix_(OUT, OUT)]
    r = q[IN] - B @ np.linalg.solve(D, q[OUT])
    M = C[np.ix_(IN, IN)] - B @ np.linalg.solve(D, B.T)
    a, b, c = landau
    b_film = b - 2*q[OUT] @ np.linalg.solve(D, q[OUT])
    return np.array([a - 2*r @ m, b_film, c]), r, M


def substrate_formula(ratio, m0, C, q, landau, Cs):
    """Film on a flat substrate; ratio = film / substrate thickness."""
    film, r, M = film_formula(m0, C, q, landau)
    Ms = film_formula(m0, Cs, np.zeros(6), landau)[2]
    K = ratio*M + Ms
    m_zero = np.linalg.solve(K, Ms @ m0)
    return np.array([landau[0] - 2*r @ m_zero,
                     film[1] - 2*ratio*r @ np.linalg.solve(K, r),
                     landau[2]])


def substrate_minimum(p2, ratio, m0, C, q, landau, Cs):
    def energy(v):
        film = energy_density(join(v[:3], v[3:6]), p2, C, q, landau)
        own = join(v[:3] - m0, v[6:])
        return film + own @ Cs @ own/(2*ratio)
    return minimise_quadratic(energy, 9)[0]


# Isotropic substrate with round stiffness values
Cs = np.diag([120.0]*3 + [60.0]*3)
Cs[:3, :3] += 60.0

# General film without any elastic symmetry
rng = np.random.default_rng(7)
G = rng.normal(size=(6, 6))
C_tri = 100*np.eye(6) + 20*G @ G.T
q_tri = 5*rng.normal(size=6)
m_tri = np.array([0.012, -0.007, 0.004])
landau_tri = np.array([-0.8, 5.0, 2.0])
film_tri, r_tri, M_tri = film_formula(m_tri, C_tri, q_tri, landau_tri)
numeric = read_landau(
    lambda x: film_minimum(x, m_tri, C_tri, q_tri, landau_tri)[0])
film_error = np.max(np.abs(numeric - film_tri))
assert film_error < 1e-7

# Stress-free crystal and the compliance form
free_tri = read_landau(lambda x: minimise_quadratic(
    lambda s: energy_density(s, x, C_tri, q_tri, landau_tri), 6)[0])
S_tri = np.linalg.inv(C_tri)
Q_tri = S_tri @ q_tri
M_from_S = np.linalg.inv(S_tri[np.ix_(IN, IN)])
assert np.allclose(M_from_S, M_tri, atol=1e-8)
assert np.allclose(M_from_S @ Q_tri[IN], r_tri, atol=1e-8)
assert abs(free_tri[0] - landau_tri[0]) < 1e-7
assert abs(free_tri[1] - landau_tri[1] + 2*q_tri @ S_tri @ q_tri) < 1e-7
assert abs(numeric[1] - free_tri[1]
           - 2*Q_tri[IN] @ M_from_S @ Q_tri[IN]) < 1e-7
assert free_tri[1] < numeric[1] < landau_tri[1]

# Finite substrate held flat (no bending): the energy is minimized
# over the uniform strains of both bodies
for ratio in (0.01, 0.2, 1.0, 20.0):
    found = read_landau(lambda x: substrate_minimum(
        x, ratio, m_tri, C_tri, q_tri, landau_tri, Cs))
    expected = substrate_formula(ratio, m_tri, C_tri, q_tri, landau_tri, Cs)
    assert np.allclose(found, expected, atol=1e-6)
thick_film = substrate_formula(1e8, m_tri, C_tri, q_tri, landau_tri, Cs)
assert np.allclose(thick_film, free_tri, atol=1e-5)


def layered_minimum(polarizations, thickness):
    """Energy per area; unknowns are displacements of layer tops in nm."""
    n = len(polarizations)
    h = thickness/n

    def energy(v):
        u = np.vstack([np.zeros(3), v.reshape(n, 3)])
        slope = np.diff(u, axis=0)/h
        total = 0.0
        for P, (s1, s2, s3) in zip(polarizations, slope):
            strain = join(m_tri, np.array([s3, s2, s1]))
            total += h*energy_density(strain, P**2, C_tri, q_tri, landau_tri)
        return total
    return minimise_quadratic(energy, 3*n)[0]


def local_film_energy(P):
    a, b, c = film_tri
    return a*P**2/2 + b*P**4/4 + c*P**6/6 + m_tri @ M_tri @ m_tri/2


uniform = np.full(5, 0.6)
profile = np.array([0.1, 0.7, -0.4, 0.5, 0.9])
thin_density = layered_minimum(uniform, 5.0)/5.0
thick_density = layered_minimum(uniform, 50.0)/50.0
assert abs(thin_density - thick_density) < 1e-8
assert abs(thin_density - local_film_energy(0.6)) < 1e-8
for thickness in (5.0, 50.0):
    mean_local = np.mean([local_film_energy(P) for P in profile])
    assert abs(layered_minimum(profile, thickness)/thickness
               - mean_local) < 1e-8

# Worked example: orthorhombic film with round model parameters
C = np.diag([400.0, 420.0, 380.0, 100.0, 90.0, 120.0])
C[0, 1] = C[1, 0] = 150.0
C[0, 2] = C[2, 0] = 120.0
C[1, 2] = C[2, 1] = 140.0
q = np.array([6.0, 4.0, -10.0, 0.0, 0.0, 0.0])
landau = np.array([-1.0, 4.0, 0.0])
m = np.array([0.010, 0.005, 0.0])
a, b, _ = landau
r1 = q[0] - C[0, 2]*q[2]/C[2, 2]
r2 = q[1] - C[1, 2]*q[2]/C[2, 2]
a_film = a - 2*(r1*m[0] + r2*m[1])
b_film = b - 2*q[2]**2/C[2, 2]
numeric = read_landau(lambda x: film_minimum(x, m, C, q, landau)[0])
assert np.allclose(numeric, [a_film, b_film, 0], atol=1e-7)
S = np.linalg.inv(C)
Q = S @ q
b_free = b - 2*q @ Q
free = read_landau(lambda x: minimise_quadratic(
    lambda s: energy_density(s, x, C, q, landau), 6)[0])
assert np.allclose(free, [a, b_free, 0], atol=1e-7)
M = film_formula(m, C, q, landau)[2]


def equilibrium(field):
    """Polarization and out-of-plane normal strain.

    field is the field inside the film; at zero applied voltage it
    vanishes only if the electrodes screen the polarization perfectly.
    """
    result = minimize_scalar(
        lambda P: film_minimum(P**2, m, C, q, landau)[0] - field*P,
        bounds=(0.3, 1.0), method="bounded", options={"xatol": 1e-10})
    P = result.x
    return P, film_minimum(P**2, m, C, q, landau)[1][0]


P_clamped = np.sqrt(-a/b)
P_free = np.sqrt(-a/b_free)
P_unstrained = np.sqrt(-a/b_film)
P_film = np.sqrt(-a_film/b_film)
strain3 = (q[2]*P_film**2 - C[0, 2]*m[0] - C[1, 2]*m[1])/C[2, 2]
P_numeric, strain3_numeric = equilibrium(0.0)
assert abs(P_numeric - P_film) < 1e-5
assert abs(strain3_numeric - strain3) < 1e-6
slope_P = 1/(-2*a_film)
response = 2*P_film*slope_P*q[2]/C[2, 2]
step = 0.005
P_up, s_up = equilibrium(step)
P_down, s_down = equilibrium(-step)
# Tolerance covers cubic field terms and the flat-minimum search
assert abs((P_up - P_down)/(2*step)/slope_P - 1) < 1e-3
assert abs((s_up - s_down)/(2*step)/response - 1) < 1e-3
susceptibility = slope_P*1e-9/epsilon_0

print("TRICLINIC TEST FILM")
print(f"largest coefficient error (GPa-based units): {film_error:.1e}")
print(f"energy density, 5 nm film: {thin_density:.8f} GPa")
print(f"energy density, 50 nm film: {thick_density:.8f} GPa")
print("MODEL INPUTS")
print(f"a = {a:.3f} GJ m/C^2")
print(f"b = {b:.3f} GJ m^5/C^4")
print(f"C11, C22, C33 = {C[0,0]:.0f}, {C[1,1]:.0f}, {C[2,2]:.0f} GPa")
print(f"C12, C13, C23 = {C[0,1]:.0f}, {C[0,2]:.0f}, {C[1,2]:.0f} GPa")
print(f"C44, C55, C66 = {C[3,3]:.0f}, {C[4,4]:.0f}, {C[5,5]:.0f} GPa")
print(f"q1, q2, q3 = {q[0]:.1f}, {q[1]:.1f}, {q[2]:.1f} GPa m^4/C^2")
print(f"in-plane strains 1, 2, 6 = {m[0]:.3f}, {m[1]:.3f}, {m[2]:.3f}")
print("COEFFICIENTS")
print(f"r1, r2 = {r1:.4f}, {r2:.4f} GPa m^4/C^2")
print(f"a* = {a_film:.4f} GJ m/C^2")
print(f"b* = {b_film:.4f} GJ m^5/C^4")
print(f"b of stress-free crystal = {b_free:.4f} GJ m^5/C^4")
print(f"Q1, Q2, Q3 = {Q[0]:.5f}, {Q[1]:.5f}, {Q[2]:.5f} m^4/C^2")
print(f"M11, M12, M22 = {M[0,0]:.2f}, {M[0,1]:.2f}, {M[1,1]:.2f} GPa")
print("SPONTANEOUS POLARIZATION")
print(f"all strains held at zero: {P_clamped:.4f} C/m^2")
print(f"stress-free crystal: {P_free:.4f} C/m^2")
print(f"film, zero in-plane strain: {P_unstrained:.4f} C/m^2")
print(f"film, given in-plane strain: {P_film:.4f} C/m^2")
print(f"same, direct minimization: {P_numeric:.4f} C/m^2")
print("ELECTROMECHANICS OF THE STRAINED FILM")
print(f"out-of-plane strain: {100*strain3:.4f} percent")
print(f"relative susceptibility: {susceptibility:.2f} (no unit)")
print(f"thickness response: {1000*response:.3f} pm/V")
print(f"same, finite field: {1000*(s_up-s_down)/(2*step):.3f} pm/V")
print("FINITE SUBSTRATE, HELD FLAT")
print(f"substrate C11, C12, C44 = {Cs[0,0]:.0f}, {Cs[0,1]:.0f}, "
      f"{Cs[3,3]:.0f} GPa")
print("t/H (no unit); a_eff (GJ m/C^2); b_eff (GJ m^5/C^4)")
for ratio in (2e-5, 1e-2, 1.0, 100.0):
    eff = substrate_formula(ratio, m, C, q, landau, Cs)
    print(f"{ratio:.0e}; {eff[0]:.5f}; {eff[1]:.5f}")
print("finished without a failed check")
```

Printed output:

```
TRICLINIC TEST FILM
largest coefficient error (GPa-based units): 3.9e-14
energy density, 5 nm film: 0.05509764 GPa
energy density, 50 nm film: 0.05509764 GPa
MODEL INPUTS
a = -1.000 GJ m/C^2
b = 4.000 GJ m^5/C^4
C11, C22, C33 = 400, 420, 380 GPa
C12, C13, C23 = 150, 120, 140 GPa
C44, C55, C66 = 100, 90, 120 GPa
q1, q2, q3 = 6.0, 4.0, -10.0 GPa m^4/C^2
in-plane strains 1, 2, 6 = 0.010, 0.005, 0.000
COEFFICIENTS
r1, r2 = 9.1579, 7.6842 GPa m^4/C^2
a* = -1.2600 GJ m/C^2
b* = 3.4737 GJ m^5/C^4
b of stress-free crystal = 2.8618 GJ m^5/C^4
Q1, Q2, Q3 = 0.02096, 0.01484, -0.03840 m^4/C^2
M11, M12, M22 = 362.11, 105.79, 368.42 GPa
SPONTANEOUS POLARIZATION
all strains held at zero: 0.5000 C/m^2
stress-free crystal: 0.5911 C/m^2
film, zero in-plane strain: 0.5365 C/m^2
film, given in-plane strain: 0.6023 C/m^2
same, direct minimization: 0.6023 C/m^2
ELECTROMECHANICS OF THE STRAINED FILM
out-of-plane strain: -1.4545 percent
relative susceptibility: 44.82 (no unit)
thickness response: -12.579 pm/V
same, finite field: -12.579 pm/V
FINITE SUBSTRATE, HELD FLAT
substrate C11, C12, C44 = 180, 60, 60 GPa
t/H (no unit); a_eff (GJ m/C^2); b_eff (GJ m^5/C^4)
2e-05; -1.25999; 3.47366
1e-02; -1.25405; 3.45965
1e+00; -1.07781; 3.04462
1e+02; -1.00111; 2.86440
finished without a failed check
```
